# Entropy, half occupancy and the conductance peak of a spin-degenerate dot

**Question**

I have a quantum dot with one spin-degenerate level, weakly coupled to two leads, and I am looking at the transition from 0 to 1 electron. I expected half occupancy and the conductance peak to coincide, both where the level meets the chemical potential of the leads.

The Gibbs distribution instead puts half occupancy at $kT\ln2$ above the chemical potential. I can accept that as the effect of two spin states. But I am asked to show that the conductance peak moves by half as much, and then to recover the entropy $k\ln2$ from a Maxwell relation. If the shift is entropic, why does the conductance see half of it? And which of the two shifts gives the entropy?

**Answer**

The occupancy is an equilibrium quantity and its shift gives the entropy. The conductance also depends on how fast electrons enter and leave, and those rates are not symmetric between empty and filled. The two calculations are best done separately.

**Assumptions.** Let $\varepsilon$ be the level energy measured from the lead chemical potential $\mu$, and let $x=\varepsilon/kT$. The charging energy satisfies $U\gg kT$, so near this transition the dot is empty or holds one electron, spin up or down. There is one orbital and no magnetic field. The tunnel rates per spin, $\Gamma_L$ and $\Gamma_R$, do not depend on energy or spin, and $\Gamma=\Gamma_L+\Gamma_R$ obeys $\hbar\Gamma\ll kT$. This is the regime of sequential tunnelling.

**Half occupancy**

The empty state has Gibbs weight 1 and each spin state has weight $e^{-x}$. Hence

$$Z=1+2e^{-x},\qquad N=P_1=\frac{2e^{-x}}{1+2e^{-x}}=\frac{1}{1+\tfrac12e^{x}} .$$

Setting $N=1/2$ requires $e^x=2$, so

$$\varepsilon_{1/2}=kT\ln2 .$$

The level must be raised above $\mu$ to offset the statistical advantage of having two filled states.

**Conductance**

An electron of either spin can enter an empty dot, but a filled dot has one electron to release. With Fermi functions $f_L,f_R$ evaluated at the level, lead $j$ fills the dot at rate $2\Gamma_jf_j$ and empties it at rate $\Gamma_j(1-f_j)$. Define the rate-weighted mean

$$F=\frac{\Gamma_Lf_L+\Gamma_Rf_R}{\Gamma}.$$

In the steady state filling balances emptying:

$$2\Gamma F P_0=\Gamma(1-F)P_1 .$$

Together with $P_0+P_1=1$ this gives

$$P_0=\frac{1-F}{1+F},\qquad P_1=\frac{2F}{1+F}.$$

Take $e>0$ and count current as positive when electrons enter from the left lead:

$$I=e\Gamma_L\left[2f_LP_0-(1-f_L)P_1\right]
=e\Gamma_L\frac{2f_L(1-F)-2F(1-f_L)}{1+F}
=2e\Gamma_L\frac{f_L-F}{1+F}.$$

From the definition of $F$, $f_L-F=(\Gamma_R/\Gamma)(f_L-f_R)$, so

$$I=2e\,\frac{\Gamma_L\Gamma_R}{\Gamma}\,\frac{f_L-f_R}{1+F}.$$

For a small bias put the two lead potentials at $\pm eV/2$. Then $f_L-f_R\simeq eV(-\partial f/\partial\varepsilon)=eV f(1-f)/kT$, and to this order $F$ may be replaced by $f=1/(1+e^x)$:

$$G=\frac{2e^2}{kT}\frac{\Gamma_L\Gamma_R}{\Gamma}\,\frac{f(1-f)}{1+f}.$$

Write $y=e^x$. Then $1-f=y/(1+y)$ and $1+f=(2+y)/(1+y)$, which gives

$$\frac{f(1-f)}{1+f}=\frac{y}{(1+y)(2+y)}=\frac{1}{y+3+2/y}
=\frac{1}{3+2\sqrt2\cosh\!\left(x-\tfrac12\ln2\right)} .$$

The last form follows from $y+2/y=\sqrt2\,(y/\sqrt2+\sqrt2/y)$. The hyperbolic cosine is smallest when its argument is zero, so

$$\varepsilon_{\rm peak}=\tfrac12kT\ln2 .$$

There $y=\sqrt2$ and the occupancy is $2/(2+\sqrt2)=2-\sqrt2\approx0.586$, so the dot is more than half full at the peak. Unequal barriers change the height but not this position.

**Why the conductance sees half**

Near equilibrium the occupancy obeys

$$\frac{dP_1}{dt}=2\Gamma f(1-P_1)-\Gamma(1-f)P_1=2\Gamma f-\Gamma(1+f)P_1 ,$$

so charge relaxes at the rate $\Gamma(1+f)$. The equilibrium probabilities also satisfy $P_0P_1(1+f)=2f(1-f)/(1+f)$. The conductance can therefore be written

$$G=\frac{e^2}{kT}\frac{\Gamma_L\Gamma_R}{\Gamma}\;P_0P_1\,(1+f).$$

The factor $P_0P_1$ is the variance of the charge. It is largest at half occupancy, $x=\ln2$. The factor $1+f$ grows as the level is lowered, because the fast process, entry through two spin channels, becomes more available. It pulls the maximum down to $x=\tfrac12\ln2$.

Removing the degeneracy removes both effects. For a spinless level entry and exit run at $\Gamma f$ and $\Gamma(1-f)$, the relaxation rate is the constant $\Gamma$, and both special points lie at $\varepsilon=0$. A numerical master equation with the second spin state raised by $100\,kT$ confirms this: measured from the lower spin level, the half-occupancy point is at zero and the conductance peak is within $10^{-5}$ µeV of it.

**Entropy from the Maxwell relation**

The dot Hamiltonian contains $\varepsilon$ multiplied by the electron number. At fixed $\mu$ the grand potential $\Omega=-kT\ln Z$ therefore obeys

$$d\Omega=-S\,dT+N\,d\varepsilon .$$

Equality of the mixed second derivatives gives

$$\left(\frac{\partial S}{\partial\varepsilon}\right)_T=-\left(\frac{\partial N}{\partial T}\right)_\varepsilon .$$

Filling the dot means going from high to low $\varepsilon$, so the entropy gained is

$$\Delta S=-\int\left(\frac{\partial S}{\partial\varepsilon}\right)_Td\varepsilon=\int\left(\frac{\partial N}{\partial T}\right)_\varepsilon d\varepsilon ,$$

with both integrals taken from low to high $\varepsilon$. The lower end lies many $kT$ below zero but well above $-U$, where a second electron would enter.

To evaluate the integral, compare $N(\varepsilon)$ with its zero-temperature limit, a step at $\varepsilon=0$. The curve $N=1/(1+e^{x-\ln2})$ is antisymmetric about its half point: $N(\varepsilon_{1/2}+u)+N(\varepsilon_{1/2}-u)=1$. Its area therefore equals that of a step at $\varepsilon_{1/2}$, which exceeds the area of a step at zero by $\varepsilon_{1/2}=kT\ln2$. Differentiating with respect to $T$,

$$\Delta S=\frac{d}{dT}(kT\ln2)=k\ln2 .$$

Because the area is linear in $T$, two occupancy curves at different temperatures suffice, even if the temperatures are not close.

The entropy does not rise steadily to this value. Since $N$ depends on $x$ alone and $dN/dx=-P_0P_1$,

$$\left(\frac{\partial N}{\partial T}\right)_\varepsilon=\frac{x}{T}P_0P_1 .$$

This is positive above $\mu$ and negative below it, so $S$ is largest at $\varepsilon=0$. There the three states are equally likely and $S=k\ln3$. As the level sinks further the empty state drops out and $S$ falls to $k\ln2$. If the lower end of the integral is at $\varepsilon=0$ or only slightly below it, part of this fall is missed and the entropy comes out too large.

The slopes answer your last question:

$$\frac{d\varepsilon_{1/2}}{dT}=k\ln2=\Delta S,\qquad \frac{d\varepsilon_{\rm peak}}{dT}=\tfrac12k\ln2=\tfrac12\Delta S .$$

Reading the conductance-peak slope as an entropy would give half the correct value.

**Numbers for a lateral GaAs dot**

Take rough typical values: $T=100$ mK, $U=2$ meV, orbital spacing 0.2 meV, and a gate lever arm $\alpha=0.1$ eV/V. The tunnel rates are $1.0\times10^8$ and $0.5\times10^8\ \mathrm{s^{-1}}$. With $kT=8.617$ µeV,

$$\varepsilon_{1/2}=8.617\times0.6931=5.97\ \text{µeV},\qquad \varepsilon_{\rm peak}=2.99\ \text{µeV}.$$

A more positive gate lowers the level, $\varepsilon=-\alpha e(V_g-V_0)$. The two points therefore lie 59.7 µV and 29.9 µV below $V_0$, the gate voltage at which $\varepsilon=0$.

For the peak height, $\Gamma_L\Gamma_R/\Gamma=3.33\times10^7\ \mathrm{s^{-1}}$ and

$$G_{\rm peak}=\frac{2(1.602\times10^{-19}\,\mathrm C)(3.33\times10^7\,\mathrm{s^{-1}})}{(8.617\times10^{-6}\,\mathrm V)(3+2\sqrt2)}=0.213\ \text{µS}.$$

The full width at half maximum is $3.57\,kT=30.8$ µeV, about ten times the peak shift. At half occupancy the conductance is still 97% of its maximum. One trace does not reveal where $\varepsilon=0$ is, but the shift can be found from its temperature dependence.

Occupancy curves computed at 90 and 110 mK, from all four charge and spin states with $U$ finite, give $\Delta S=0.6931\,k$, or 59.7 µeV/K. The conductance peak moves at 29.9 µeV/K.

**What a real device changes**

Two small corrections, with percentages relative to the 2.99 µeV peak shift, are these:

- Virtual tunnelling raises the filled state relative to the empty one. In second order, with a wide lead band, the shift is $(\hbar\Gamma/2\pi)\times5.55$. With $\hbar\Gamma=0.099$ µeV, this level shift alone moves the peak by about $-0.09$ µeV, or $-3\%$. It depends on temperature only logarithmically, so it changes the temperature slope of the peak by about $+0.5\%$. Changes of the line shape at the same order in $\Gamma$ are not included.
- Tunnel rates can depend on the gate. If they grow by a factor $e$ per 20 mV, the peak moves by $-0.077$ µeV, or $-2.6\%$. This move grows as $T^2$, so the temperature slope of the peak falls by twice that fraction, about $5\%$.

Through the Zeeman splitting, a residual field of 50 mT, with a rough $|g|=0.44$, moves the half-occupancy point by 0.02 µeV relative to the mean of the two spin levels. Orbital effects of a field perpendicular to the electron gas are not included in this figure; they matter for the next transition, discussed below. The Boltzmann factor of the excited orbital is about $10^{-10}$. That protection is lost well before $kT$ reaches the orbital spacing. For a circular parabolic dot, the slope of the half-occupancy point with temperature is already 12% above $k\ln2$ when $kT$ is one fifth of the spacing, which here means about 0.46 K.

A finite bias is harmless if it drops symmetrically. With $w=eV/2kT$, inserting the Fermi functions into the current formula gives

$$\frac{f_L-f_R}{1+F}=\frac{\sinh w}{\sqrt2\cosh(x-\tfrac12\ln2)+\tfrac32\cosh w+\dfrac{\Gamma_L-\Gamma_R}{2\Gamma}\sinh w}.$$

Only the first term in the denominator depends on $x$, so the peak of the current at fixed bias stays put. The differential conductance $dI/dV$ is different: its peak splits in two once $eV$ exceeds about 2 to 3 $kT$, so keep the bias below $kT/e$ when measuring it. If instead the level is fixed relative to one lead, a 1 µV bias displaces the peak by 0.5 µeV, which is 17% of the shift.

Electrostatic drift can be more serious. A drift equivalent to 10 µV on the gate between 90 and 110 mK is 1 µeV in 0.02 K. That is 50 µeV/K, nearly as large as the entropy signal.

The next transition helps to remove it. Between one and two electrons there are two initial states and, if the two-electron triplet lies many $kT$ above the singlet, one final state. Half filling, $N=3/2$, requires $2=e^{-(\varepsilon+U)/kT}$, or $\varepsilon=-U-kT\ln2$. Exchanging electrons and holes likewise puts the conductance peak at $\varepsilon=-U-\tfrac12kT\ln2$. The separations are then

$$U+2kT\ln2\ \ \text{(half filling)},\qquad U+kT\ln2\ \ \text{(conductance peaks)}.$$

A drift common to both transitions cancels in these separations, provided $U$ and the lever arm do not change with temperature and the triplet stays empty. Check the last condition in the real device, because repulsion can make the singlet-triplet gap much smaller than the orbital spacing. As a separate illustration, take a circular parabolic GaAs dot ($m^*=0.067$, $\epsilon_r=12.9$) with a 0.2 meV spacing, unscreened repulsion and no magnetic field. Its charging energy is about 0.9 meV, not the 2 meV used above, and its singlet-triplet gap is only about 36 µeV, or $4kT$ at 100 mK. The triplet then moves the second half-filling point by about 0.8 µeV. The effect on the temperature slope is more serious: the half-filling separation grows at about $0.93k$ instead of $2k\ln2=1.39k$, so an entropy read from it would be a third too small. With $\epsilon_r=12.4$ these figures become 35 µeV, 0.9 µeV and $0.90k$. A perpendicular field makes matters worse. At 50 mT the cyclotron energy is 86 µeV, the triplet of this model dot drops about 6 µeV below the singlet, and the separation grows at only about $0.04k$. At 20 mT the gap is already halved and the slope is about $0.5k$.

The numerical output below lists the parameters of the 2 meV dot and its main shifts.

## Computed results

```
Temperature: 100 mK
Thermal energy kT: 8.617 ueV
Charging energy U: 2 meV
Orbital spacing: 0.2 meV
Lever arm: 0.1 eV/V
Left tunnel rate: 1e+08 1/s
Right tunnel rate: 5e+07 1/s
Half-occupancy level: 5.973 ueV
Conductance-peak level: 2.987 ueV
Half-occupancy gate shift: -59.73 uV
Conductance-peak gate shift: -29.87 uV
Half-occupancy level / kT: 0.6931
Conductance-peak level / kT: 0.3466
Maximum of P0*P1, level / kT: 0.6931
Occupancy at conductance peak: 0.5858
Peak conductance: 0.2127 uS
G at half occupancy / peak G: 0.9714
Peak full width at half maximum: 30.75 ueV
Peak full width / kT: 3.568
Strong Zeeman control: half point: 0 ueV
Strong Zeeman control: peak: 3.8e-06 ueV
1-to-2 half point plus U: -5.973 ueV
1-to-2 conductance peak plus U: -2.987 ueV
Lower temperature for Maxwell: 90 mK
Upper temperature for Maxwell: 110 mK
Entropy from Maxwell integral: 0.69315 k
Entropy from Gibbs sum: 0.69315 k
Maxwell entropy at level zero: 1.0986 k
Entropy gain: 59.73 ueV/K
Half-point slope with T: 59.73 ueV/K
Conductance-peak slope with T: 29.87 ueV/K
Broadening hbar*Gamma: 0.0987 ueV
Broadening / kT: 0.0115
Tunnelling level-shift factor: 5.547
Same factor by direct lead sum: 5.539
Move by tunnelling level shift: -0.0872 ueV
Same, fraction of peak shift: -0.0292
Gate change for factor e in rates: 20 mV
Peak move by gate-dependent rates: -0.0765 ueV
Same, fraction of peak shift: -0.0256
Dc bias: 1 uV
Peak move by dc bias: -1.11e-06 ueV
Residual field: 50 mT
g-factor magnitude: 0.44
Zeeman splitting: 1.27 ueV
Half-point move by field: 0.0235 ueV
Excited-orbital Boltzmann factor: 8.3e-11
Double-occupancy factor exp(-U/kT): 1.6e-101
```
